**Real projector occupation matrices from k and −k**

The program tests that ρ_ij(k) = Σ_n f_n ⟨ψ_nk|β_i⟩⟨β_j|ψ_nk⟩ obeys ρ(−k) = ρ(k)* when the projectors β_i are real and there is no spin-orbit coupling or orbital field. Here ψ_nk are ultrasoft pseudo-wavefunctions and f_n their occupations, in a model crystal with a fixed potential. All 27 mesh points are diagonalized independently; the conjugation relation holds to about 3·10⁻¹⁴ electrons, and 14 points with real parts reproduce the full mesh average. The program also asserts that the projections agree with real-space quadrature, that ρ is real at a zone-boundary point, and that the packed real array gives the same augmentation density as squared projected amplitudes. Further assertions cover a missing factor i^l, which makes the averaged s–p elements imaginary, and complex harmonics, for which the averaged matrix stays complex. An orbital field leaves an imaginary part of up to 0.407 electrons in the mesh average. With spin-orbit coupling the charge part stays real, while the spin parts are imaginary and carry an energy of −0.152 Ha in this model. The sizes 0.407 and −0.152 belong to the 3 Ha plane-wave cutoff and the 3×3×3 mesh used here and are not converged; the symmetry relations do not depend on that.

## Check in Python

```python
"""Result under test: without spin-orbit coupling or orbital fields, the matrix
  rho_ij(k) = sum_n f_n <psi_nk|beta_i><beta_j|psi_nk>
of real projectors beta_i obeys rho(-k) = conj(rho(k)), so a k,-k average is
Re rho(k) and the mesh average is a real symmetric array.
Model: plane waves, generalized problem H c = eps S c, Hartree atomic units.
Projector order: s, px, py, pz. B[i,q] = <beta_i|plane wave q>; P = B c.
D = nonlocal strengths, q_aug = augmentation charges, f = occupations.
All states are computed independently at k and at -k.
"""
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

cell, cutoff, electrons, temperature = 8.0, 3.0, 8.0, 0.01
volume, b = cell**3, 2 * np.pi / cell
site_a = cell * np.array([0.10, 0.05, 0.15])
site_b = cell * np.array([0.45, 0.35, 0.60])
wells = [(1.0, 1.2, site_a), (1.5, 1.0, site_b)]   # depth, width, centre
beta_exp = 1.0
q_aug = np.diag([0.3, 0.2, 0.2, 0.2])
D = np.diag([0.2, -0.4, -0.4, -0.4])
D[0, 1] = D[1, 0] = 0.05
D[1, 2] = D[2, 1] = 0.03
G = np.array(list(itertools.product(range(-5, 6), repeat=3)))


def gaussian_orbitals(r, exponent):
    """Normalized real s, px, py, pz Gaussians at displacement(s) r."""
    norm = (exponent / np.pi)**0.75
    g = norm * np.exp(-0.5 * exponent * np.sum(r * r, axis=-1))
    return np.array([g] + [np.sqrt(2 * exponent) * r[..., i] * g
                           for i in range(3)])


def projector_waves(q):
    """Analytic integral of beta_i(r - site_a) exp(i q.r) / sqrt(volume)."""
    norm = (beta_exp / np.pi)**0.75 * (2 * np.pi / beta_exp)**1.5
    g = norm * np.exp(-np.sum(q * q, axis=1) / (2 * beta_exp))
    g = g * np.exp(1j * q @ site_a) / np.sqrt(volume)
    return np.array([g] + [np.sqrt(2 * beta_exp) * 1j * q[:, i] / beta_exp * g
                           for i in range(3)])


def solve(k, strengths):
    """Eigenvalues, projections, vectors, wavevectors; 1 or 2 spin components."""
    spins = len(strengths) // 4
    q = (G + np.asarray(k)) * b
    q = q[0.5 * np.sum(q * q, axis=1) < cutoff]
    dq = q[:, None, :] - q[None, :, :]
    h = np.diag(0.5 * np.sum(q * q, axis=1)).astype(complex)
    for depth, width, centre in wells:
        h -= (depth * (2 * np.pi)**1.5 * width**3 / volume
              * np.exp(-0.5 * width**2 * np.sum(dq * dq, axis=2))
              * np.exp(-1j * dq @ centre))
    one = np.eye(spins)
    B = np.kron(one, projector_waves(q))
    h = np.kron(one, h) + B.conj().T @ strengths @ B
    s = np.eye(len(h)) + B.conj().T @ np.kron(one, q_aug) @ B
    eps, c = eigh(h, s)
    return eps, B @ c, c, q


def occupations(eps, mu, degeneracy):
    return degeneracy * expit((mu - eps) / temperature)


def density_matrix(P, f):
    return (P.conj() * f) @ P.T


mesh = list(itertools.product((-1, 0, 1), repeat=3))


def run_mesh(strengths):
    """Independent solution at every mesh point; mu fixes the electron number."""
    degeneracy = 2 if len(strengths) == 4 else 1
    states = {m: solve(np.array(m) / 3, strengths) for m in mesh}

    def excess(mu):
        return np.mean([occupations(x[0], mu, degeneracy).sum()
                        for x in states.values()]) - electrons
    mu = brentq(excess, -10, 10, xtol=1e-13)
    rho = {m: density_matrix(x[1], occupations(x[0], mu, degeneracy))
           for m, x in states.items()}
    return states, mu, rho, sum(rho.values()) / len(mesh)


states, mu, rho, rho_mesh = run_mesh(D)

# Conjugation relation at all pairs, from separate diagonalizations
pair_error = energy_error = 0.0
for m in mesh:
    minus = tuple(-x for x in m)
    pair_error = max(pair_error, abs(rho[minus] - rho[m].conj()).max())
    energy_error = max(energy_error, abs(states[minus][0] - states[m][0]).max())
assert pair_error < 1e-9 and energy_error < 1e-9

# Full mesh against real parts on half of it
half = [m for m in mesh if m >= (0, 0, 0)]
rho_half = sum((1 if m == (0, 0, 0) else 2) * rho[m].real for m in half) / len(mesh)
half_error = abs(rho_mesh - rho_half).max()
assert half_error < 1e-9
assert abs(rho_half - rho_half.T).max() < 1e-10

# One generic point: reality must fail before pairing
m1 = (1, 1, 0)
m2 = (-1, -1, 0)
r1, r2 = rho[m1], rho[m2]
assert abs(r1.imag).max() > 1e-4


def cubic_grid(half_width, points):
    """Points around the atom and the volume element."""
    axis = np.linspace(-half_width, half_width, points)
    mesh_xyz = np.meshgrid(axis, axis, axis, indexing="ij")
    return np.array(mesh_xyz).reshape(3, -1).T, (axis[1] - axis[0])**3


# Projections from the definition, by quadrature in position space
grid, dv = cubic_grid(7.0, 29)
eps1, P1, c1, q1 = states[m1]
psi = np.exp(1j * (grid + site_a) @ q1.T) @ c1[:, :6] / np.sqrt(volume)
P_quad = gaussian_orbitals(grid, beta_exp) @ psi * dv
quad_error = abs(P_quad - P1[:, :6]).max()
assert quad_error < 1e-7

# Zone-boundary point equivalent to its own negative
eps_z, P_z, _, _ = solve((0.5, 0, 0), D)
rho_z = density_matrix(P_z, occupations(eps_z, mu, 2))
assert abs(rho_z.imag).max() < 1e-9

# Electron count: plane-wave part plus augmentation part
smooth = np.mean([np.sum(abs(x[2])**2 * occupations(x[0], mu, 2))
                  for x in states.values()])
augmented = np.sum(rho_half * q_aug)
assert abs(smooth + augmented - electrons) < 1e-8

# Augmentation functions Q_ij = phi_i phi_j - smooth_i smooth_j;
# their products are narrow, so this integral needs a finer grid
fine, dv_fine = cubic_grid(5.0, 41)
scale = np.sqrt(1 - np.diag(q_aug))
phi_g = gaussian_orbitals(fine, 3.0)
smooth_g = scale[:, None] * gaussian_orbitals(fine, 2.0)
q_integral = (phi_g @ phi_g.T - smooth_g @ smooth_g.T) * dv_fine
assert abs(q_integral - q_aug).max() < 1e-10

# Density at one point: packed real triangle against squared amplitudes
point = np.array([0.5, 0.4, 0.3])
phi = gaussian_orbitals(point, 3.0)
phi_s = scale * gaussian_orbitals(point, 2.0)
Q = np.outer(phi, phi) - np.outer(phi_s, phi_s)
rows, cols = np.triu_indices(4)
packed = rho_half[rows, cols] * np.where(rows == cols, 1, 2)
n_packed = packed @ Q[rows, cols]
n_direct = np.mean([np.sum(occupations(x[0], mu, 2)
                          * (abs(phi @ x[1])**2 - abs(phi_s @ x[1])**2))
                    for x in states.values()])
assert abs(n_packed - n_direct) < 1e-10
# A single k already gives a density blind to Im rho
f1 = occupations(eps1, mu, 2)
n_one = np.sum(f1 * (abs(phi @ P1)**2 - abs(phi_s @ P1)**2))
assert abs(n_one - np.sum(r1.real * Q)) < 1e-10

# Angular momentum matrices (L_a)_bc = -i epsilon_abc in the real p basis
L = np.zeros((3, 4, 4), complex)
for a, bb, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, bb + 1, c + 1] = -1j
    L[a, c + 1, bb + 1] = 1j
lz_plus, lz_minus = [np.sum(x * L[2]).real for x in (r1, r2)]
assert abs(lz_plus - 2 * r1[1, 2].imag) < 1e-10
assert abs(lz_plus + lz_minus) < 1e-9 and abs(lz_plus) > 1e-6

# Omitted factor i**l in the p projectors
drop = np.array([1, -1j, -1j, -1j])
bad1 = density_matrix(drop[:, None] * P1, f1)
bad2 = density_matrix(drop[:, None] * states[m2][1],
                      occupations(states[m2][0], mu, 2))
bad_pair = (bad1 + bad2) / 2
assert abs(bad_pair[0, 1:].real).max() < 1e-9
assert abs(bad_pair[0, 1:].imag).max() > 1e-5

# Complex harmonics, order s, m=+1, m=0, m=-1
w = np.sqrt(0.5)
U = np.array([[1, 0, 0, 0], [0, -w, -1j * w, 0],
              [0, 0, 0, 1], [0, w, -1j * w, 0]])
rc1 = density_matrix(U.conj() @ P1, f1)
rc2 = density_matrix(U.conj() @ states[m2][1],
                     occupations(states[m2][0], mu, 2))
flip, sign = [0, 3, 2, 1], np.array([1, -1, 1, -1])
assert abs(rc2 - np.outer(sign, sign) * rc1[np.ix_(flip, flip)].conj()).max() < 1e-9
rho_c = sum(density_matrix(U.conj() @ x[1], occupations(x[0], mu, 2))
            for x in states.values()) / len(mesh)
Qc = (np.outer((U @ phi).conj(), U @ phi)
      - np.outer((U @ phi_s).conj(), U @ phi_s))
n_complex = np.sum(rho_c * Qc).real
n_truncated = np.sum(rho_c.real * Qc).real
assert abs(n_complex - n_direct) < 1e-10
assert abs(rho_c.imag).max() > 1e-5 and abs(n_truncated - n_direct) > 1e-7

# Orbital field: time reversal is broken without any spin-orbit term
field = 0.1
_, _, _, rho_field = run_mesh(D + field * L[2])
lz_field = np.sum(rho_field * L[2]).real
assert abs(rho_field.imag).max() > 1e-5 and lz_field < 0

# Spin-orbit coupling: spin is the outer index of the projections
xi = 0.2
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
D_so = np.kron(np.eye(2), D) + xi * sum(np.kron(pauli[a] / 2, L[a])
                                      for a in range(3))
_, _, rho_so_k, rho_so = run_mesh(D_so)


def spin_parts(matrix):
    blocks = matrix.reshape(2, 4, 2, 4)
    charge = blocks[0, :, 0] + blocks[1, :, 1]
    return charge, np.einsum("ast,sitj->aij", pauli, blocks)


charge1, spin1 = spin_parts(rho_so_k[m1])
charge2, spin2 = spin_parts(rho_so_k[m2])
assert abs(charge2 - charge1.conj()).max() < 1e-8
assert abs(spin2 + spin1.conj()).max() < 1e-8
charge_so, spin_so = spin_parts(rho_so)
up_block = rho_so[:4, :4]
ls = 0.5 * np.sum(spin_so * L).real
assert abs(charge_so.imag).max() < 1e-8 and abs(spin_so.real).max() < 1e-8
assert abs(up_block.imag).max() > 1e-5 and ls < 0


def show(title, matrix):
    print(title + " (electrons; rows s,px,py,pz)")
    for row in matrix:
        print("  " + " ".join(f"{x + 0.0:10.6f}" for x in row))


print(f"cell edge {cell} bohr; cutoff {cutoff} Ha; kT {temperature} Ha")
print(f"plane waves at k=(1/3,1/3,0): {len(q1)}; mesh points {len(mesh)}, "
      f"half mesh {len(half)}")
print(f"chemical potential {mu:.6f} Ha")
print("lowest 5 levels at k (Ha):", np.round(eps1[:5], 6))
show("Re rho(k), k=(1/3,1/3,0)", r1.real)
show("Im rho(k)", r1.imag)
show("Im rho(-k)", r2.imag)
show("mesh-averaged rho, real array", rho_half)
print(f"largest |rho(-k)-conj rho(k)|: {pair_error:.1e} electrons")
print(f"largest level difference k,-k: {energy_error:.1e} Ha")
print(f"full mesh minus half mesh: {half_error:.1e} electrons")
print(f"projection quadrature error: {quad_error:.1e} (dimensionless)")
print(f"zone boundary max |Im rho|: {abs(rho_z.imag).max():.1e} electrons")
print(f"plane-wave charge {smooth:.6f}, augmentation {augmented:.6f} electrons")
print("augmentation density at (0.5,0.4,0.3) bohr from atom, bohr^-3:")
print(f"  packed {n_packed:.8f}, direct {n_direct:.8f}")
print(f"  complex harmonics, real part only {n_truncated:.8f}")
print(f"projected L_z at k {lz_plus:.6f}, at -k {lz_minus:.6f} hbar")
print("missing i^l, pair-averaged s-p row (electrons):")
print("  real", np.round(bad_pair[0, 1:].real, 6) + 0.0,
      "imag", np.round(bad_pair[0, 1:].imag, 6))
print(f"complex harmonics, mesh max |Im rho|: {abs(rho_c.imag).max():.6f} electrons")
print(f"orbital field {field} Ha: mesh max |Im rho| "
      f"{abs(rho_field.imag).max():.6f} electrons, L_z {lz_field:.6f} hbar")
print(f"spin-orbit strength {xi} Ha: max |Im rho| of up-up block "
      f"{abs(up_block.imag).max():.6f} electrons")
print(f"  charge part max |Im| {abs(charge_so.imag).max():.1e} electrons")
print(f"  spin parts max |Re| {abs(spin_so.real).max():.1e}, "
      f"max |Im| {abs(spin_so.imag).max():.6f} electrons")
print(f"  projected L.S {ls:.6f} hbar^2, energy {xi * ls:.6f} Ha")
print("all good")
```

Printed output:

```
cell edge 8.0 bohr; cutoff 3.0 Ha; kT 0.01 Ha
plane waves at k=(1/3,1/3,0): 128; mesh points 27, half mesh 14
chemical potential 0.046330 Ha
lowest 5 levels at k (Ha): [-0.186092 -0.030887 -0.006319  0.048254  0.056732]
Re rho(k), k=(1/3,1/3,0) (electrons; rows s,px,py,pz)
    0.606526  -0.249443  -0.090309  -0.000161
   -0.249443   0.652685  -0.202578  -0.006274
   -0.090309  -0.202578   0.732698  -0.006551
   -0.000161  -0.006274  -0.006551   0.541058
Im rho(k) (electrons; rows s,px,py,pz)
    0.000000   0.059783   0.064676  -0.006079
   -0.059783   0.000000   0.048511   0.004691
   -0.064676  -0.048511  -0.000000   0.004591
    0.006079  -0.004691  -0.004591   0.000000
Im rho(-k) (electrons; rows s,px,py,pz)
    0.000000  -0.059783  -0.064676   0.006079
    0.059783   0.000000  -0.048511  -0.004691
    0.064676   0.048511   0.000000  -0.004591
   -0.006079   0.004691   0.004591   0.000000
mesh-averaged rho, real array (electrons; rows s,px,py,pz)
    0.650140  -0.236616  -0.045455  -0.003903
   -0.236616   0.674381  -0.201303  -0.017537
   -0.045455  -0.201303   0.725214  -0.009658
   -0.003903  -0.017537  -0.009658   0.790184
largest |rho(-k)-conj rho(k)|: 3.4e-14 electrons
largest level difference k,-k: 6.2e-15 Ha
full mesh minus half mesh: 2.1e-15 electrons
projection quadrature error: 1.4e-12 (dimensionless)
zone boundary max |Im rho|: 4.0e-15 electrons
plane-wave charge 7.367002, augmentation 0.632998 electrons
augmentation density at (0.5,0.4,0.3) bohr from atom, bohr^-3:
  packed 0.16123463, direct 0.16123463
  complex harmonics, real part only 0.22356707
projected L_z at k 0.097022, at -k -0.097022 hbar
missing i^l, pair-averaged s-p row (electrons):
  real [0. 0. 0.] imag [2.49443e-01 9.03090e-02 1.61000e-04]
complex harmonics, mesh max |Im rho|: 0.201303 electrons
orbital field 0.1 Ha: mesh max |Im rho| 0.407016 electrons, L_z -0.814032 hbar
spin-orbit strength 0.2 Ha: max |Im rho| of up-up block 0.125060 electrons
  charge part max |Im| 6.3e-16 electrons
  spin parts max |Re| 1.0e-15, max |Im| 0.257306 electrons
  projected L.S -0.757886 hbar^2, energy -0.151577 Ha
all good
```
